# Negative capacitance on the antipolar branch of a Landau antiferroelectric

A film has total polarization $P$ along its normal and a staggered polarization $A$, which is opposite on two sublattices. Its energy per volume, in a mean-field model with fixed temperature and strain, is

$$
f(P,A)=\frac a2P^2+\frac b4P^4+\frac{\alpha}{2}A^2+\frac{\beta}{4}A^4+\frac g2P^2A^2 .
$$

Here $\alpha<0$ and $b,\beta,g>0$, while $a$ may have either sign. The positive quartic terms bound the energy from below. The biquadratic coupling makes each order parameter costlier in the presence of the other. The electric field is $E=df/dP$ when $A$ has relaxed. Until part (f) both $P$ and $A$ are uniform in the film plane. We take $P\ge0$; the case $P<0$ follows from $P\to-P$, $E\to-E$.

For numbers, $E$ is in MV/cm and $P$, $A$ are in µC/cm². The ratio $E/P$ then has the unit MV cm/µC, which equals $10^{10}$ m/F. The round parameters are $a=0.03$ and $\alpha=-0.2$ in that unit, and $b=4\times10^{-4}$, $\beta=9\times10^{-4}$, $g=1.4\times10^{-3}$ in MV cm⁵/µC³.

## (a) Eliminate the staggered order parameter at fixed $P$.

**Solution.** Put $u=A^2\ge0$. The part of $f$ that depends on $A$ is

$$
\frac{\beta}{4}u^2+\frac{\alpha+gP^2}{2}u ,
$$

a parabola in $u$ that opens upwards. Its derivative, $\beta u/2+(\alpha+gP^2)/2$, vanishes at

$$
A^2=\frac{|\alpha|-gP^2}{\beta},\qquad P<P_c=\sqrt{|\alpha|/g}.
$$

This is the global minimum in $A$. For $P\ge P_c$ the parabola rises throughout $u\ge0$, so the minimum is $A=0$. We call these the antipolar and polar branches.

At the minimum the parabola has the value $-(|\alpha|-gP^2)^2/(4\beta)$. Expanding the square gives

$$
-\frac{\alpha^2}{4\beta}+\frac{g|\alpha|}{2\beta}P^2-\frac{g^2}{4\beta}P^4 .
$$

Adding the terms in $P$ alone, we find on the antipolar branch

$$
f=-\frac{\alpha^2}{4\beta}+\frac{\tilde a}{2}P^2+\frac{\tilde b}{4}P^4,\qquad
\tilde a=a+\frac{g|\alpha|}{\beta},\qquad \tilde b=b-\frac{g^2}{\beta}.
$$

Antipolar order stiffens the response at small $P$, but its disappearance lowers the quartic coefficient. The fields are

$$
E=\tilde aP+\tilde bP^3\ (P<P_c),\qquad E=aP+bP^3\ (P>P_c).
$$

For the example, $\tilde a=0.3411$, $\tilde b=-0.001778$ and $P_c=11.95$ µC/cm². A negative $\tilde b$ does not make the model unbounded, because the reduced quartic ends at $P_c$.

## (b) Let the antipolar state at $P=0$ be locally stable. When does its branch contain states with $dE/dP<0$?

**Solution.** Local stability at $P=0$ means $\tilde a>0$. The slope on the branch is

$$
s(P)=\frac{dE}{dP}=\tilde a+3\tilde bP^2 ,
$$

which is linear in $P^2$ and positive at $P=0$. It is therefore negative somewhere before $P_c$ if and only if its limit at $P_c$ is negative. With $P_c^2=|\alpha|/g$,

$$
s(P_c^-)=a+\frac{g|\alpha|}{\beta}+\frac{3b|\alpha|}{g}-\frac{3g|\alpha|}{\beta}
=a+\frac{3b|\alpha|}{g}-\frac{2g|\alpha|}{\beta}.
$$

The condition is

$$
\boxed{\,a+\frac{3b|\alpha|}{g}<\frac{2g|\alpha|}{\beta}\,}
$$

A linear function of $P^2$ that starts positive and ends negative must fall, so the condition implies $\tilde b<0$, that is $g^2>b\beta$. The negative slopes fill the window

$$
P_s<P<P_c,\qquad P_s^2=\frac{\tilde a}{3(g^2/\beta-b)} .
$$

The left side of the boxed condition is the slope of the polar branch at $P_c$. The right side is the upward jump of slope there. The window thus exists when the jump exceeds the polar slope, and it shrinks to nothing as the two become equal.

The coefficient $a$ need not be negative, so no polar instability is required. If $a\ge0$, the condition does demand $2g^2>3b\beta$, because the left side is then at least $3b|\alpha|/g$. If instead $a$ is so negative that the polar slope at $P_c$ is itself negative, the negative slope continues on the polar branch up to $P^2=-a/(3b)$.

In the example the polar slope is $0.2014$ and the jump is $0.6222$, so $s(P_c^-)=-0.4208$ MV cm/µC. The window starts at

$$
P_s=\sqrt{\frac{0.3411}{3\times0.001778}}=8.00\ \text{µC/cm}^2 .
$$

## (c) What makes the slope negative when $a\ge0$, and how slowly must $P$ change?

**Solution.** On the branch, $f_A(P,A(P))=0$, where subscripts denote partial derivatives. Differentiating with respect to $P$ gives $dA/dP=-f_{PA}/f_{AA}$. Since $E=f_P$,

$$
s=f_{PP}+f_{PA}\frac{dA}{dP}=f_{PP}-\frac{f_{PA}^2}{f_{AA}} .
$$

The derivatives are

$$
f_{PP}=a+3bP^2+gA^2,\qquad f_{PA}=2gPA,
$$

$$
f_{AA}=\alpha+gP^2+3\beta A^2=2\beta A^2 ,
$$

where the last step uses $\alpha+gP^2=-\beta A^2$. Hence

$$
s=(a+3bP^2+gA^2)-\frac{2g^2P^2}{\beta}.
$$

The bracket is the slope at frozen $A$, and it is positive for $a\ge0$. The negative sign comes from the relaxation of $A$: as $P$ grows, antipolar order retreats and no longer opposes $P$ as strongly.

At $P=10$ µC/cm², $A^2=(0.2-0.14)/0.0009=66.7$, so $A=8.165$ µC/cm². The frozen slope is $0.03+0.12+0.0933=0.2433$. Relaxation removes $0.4356$, leaving $s=-0.192$ MV cm/µC.

A charge pulse too fast for $A$ therefore meets a positive slope. If $A$ relaxes as $\dot A=-\Gamma f_A$, with $\Gamma$ a positive rate coefficient, small deviations at fixed $P$ decay at the rate $\Gamma f_{AA}=2\Gamma\beta A^2$. If $P$ can follow $A$, the decay is slower: in the voltage-driven stack of part (e), with $P$ adjusting quickly, $f_{AA}$ is replaced by $f_{AA}-f_{PA}^2/[f_{PP}+1/(\varepsilon_0+\varepsilon_dt/t_d)]$, which is $0.047$ instead of $0.120$ MV cm/µC at $P=10$ µC/cm². Both rates vanish at $P_c$, so the quasi-static assumption becomes harder to meet towards the end of the window.

## (d) Is the antipolar state the ground state, and what happens under a prescribed field?

**Solution.** We keep the assumption $\tilde a>0$ of part (b). At $E=0$ the antipolar state has energy $-\alpha^2/(4\beta)$. Consider the rest of its branch. If $\tilde b\ge0$, the energy rises with $P$. If $\tilde b<0$, it is concave in $P^2$, so its lowest value lies at an end: either $P=0$ or $P=P_c$, where the polar branch begins. It remains to compare with polar states.

For $a\ge0$ these have non-negative energy, so the antipolar state is lowest. For $a<0$ the lowest possible energy at $A=0$ is $-a^2/(4b)$, reached at $P^2=-a/b$. The antipolar state is then lowest if $a^2\beta<\alpha^2b$.

Under a prescribed field, stability requires a positive definite matrix of second derivatives of $f-EP$. Its determinant is $f_{PP}f_{AA}-f_{PA}^2=f_{AA}\,s$. With $f_{AA}>0$ and $s<0$ the determinant is negative, so every state in the window is a saddle and cannot be held by a voltage source connected directly to the film.

Now let the boxed condition of part (b) hold as well. A rising field then leaves the antipolar branch at its maximum, $P_s$. There $\tilde bP_s^2=-\tilde a/3$, so

$$
E_F=P_s(\tilde a+\tilde bP_s^2)=\tfrac23\tilde aP_s .
$$

On the polar branch the curvature in $A$ is $\alpha+gP^2$. It loses its positive sign at $P_c$ as the field falls. If the polar slope is positive there, the return jump is at

$$
E_B=aP_c+bP_c^3 .
$$

For $a\ge0$ this field is positive, so the polar state is lost before the field reaches zero. Together with the mirror image at negative field this is a double hysteresis loop.

The example gives $E_F=1.82$ MV/cm and $E_B=1.04$ MV/cm. A gradient-flow calculation with field steps of 0.005 MV/cm, and $A$ kept at or above 0.001 µC/cm² at the start of each step, jumped at 1.820 and 1.030 MV/cm. The second value lies slightly below $E_B$, as expected from the vanishing growth rate of $A$ at threshold.

## (e) When is the capacitance negative, and can a series dielectric stabilize the uniform state?

**Solution.** The charge per area on the electrode is $D=\varepsilon_0E+P$, where $P$ includes all the film's polarization normal to the plane. Thus

$$
\frac{dD}{dE}=\varepsilon_0+\frac1s=\frac{1+\varepsilon_0s}{s}.
$$

For a film of thickness $t$ the differential capacitance per area is this quantity divided by $t$. When $s<0$, it is negative only if

$$
-\frac1{\varepsilon_0}<s<0 .
$$

A negative $dE/dP$ alone is therefore not enough. The same inequality governs stability at prescribed $D$. The energy is then $f+(D-P)^2/(2\varepsilon_0)$, whose curvature in $P$, with $A$ relaxed, is $s+1/\varepsilon_0$. In the example $1/\varepsilon_0=11.29$ MV cm/µC, far above $0.4208$, so the capacitance is negative throughout the window. At $P=10$ µC/cm² the differential relative permittivity is about $-58$; at zero field it is $34$.

Now add a linear dielectric of thickness $t_d$ and permittivity $\varepsilon_d$, with no free charge at the interface. The same $D$ passes through both layers, and

$$
V=tE+\frac{t_dD}{\varepsilon_d},\qquad
\frac{dV}{dD}=\frac{ts}{1+\varepsilon_0s}+\frac{t_d}{\varepsilon_d}.
$$

Let $w(D)$ be the film energy density at fixed $D$, minimized over $P$ and $A$. Only the explicit $D$ dependence contributes to its derivative, so $w'=(D-P)/\varepsilon_0=E$. The energy per area at fixed voltage is $tw+t_dD^2/(2\varepsilon_d)-VD$, and its second derivative in $D$ is the expression above for $dV/dD$. Uniform stability thus requires

$$
t_d>\frac{\varepsilon_dt|s|}{1+\varepsilon_0s}.
$$

Take $t=10$ nm, $t_d=11$ nm and $\varepsilon_d=25\varepsilon_0=2.21$ µC/(MV cm). The state at $P=10$ µC/cm² needs 4.33 nm of dielectric. The right side grows with $|s|$, so the end of the window is most demanding; it needs 9.67 nm. The chosen layer exceeds both.

At $P=10$ µC/cm² the film field is 1.633 MV/cm and $D=10.14$ µC/cm². The dielectric field is $10.14/2.2135=4.58$ MV/cm. Since 1 MV/cm across 1 nm is 0.1 V, the voltages are 1.63 V and 5.04 V, or 6.67 V in all. The inverse capacitance is

$$
\frac{10(-0.1922)}{0.983}+\frac{11}{2.2135}=-1.955+4.969=3.014
$$

in MV cm⁻¹ nm/(µC cm⁻²). This gives 3.32 µF/cm², against 2.01 µF/cm² for the same dielectric alone. The ratio is 1.65, because the film voltage falls as its charge rises. This is the response of a state constrained to be laterally uniform.

## (f) Does that state survive a lateral modulation?

**Solution.** Add gradient energy $\frac{\kappa}{2}(|\nabla P|^2+|\nabla A|^2)$ and perturb the state by $\delta P=p\cos qx$, $\delta A=m\cos qx$, both uniform through the thickness. The average of $\cos^2qx$ is $1/2$, so the material energy per volume changes by

$$
\tfrac14\left[(f_{PP}+\kappa q^2)p^2+2f_{PA}pm+(f_{AA}+\kappa q^2)m^2\right].
$$

Minimizing over $m$ gives $m=-f_{PA}p/(f_{AA}+\kappa q^2)$.

The modulation also puts a bound charge $p\cos qx$ on the interface. Let $\varepsilon_x$ be the film's in-plane permittivity. Normal to the plane the permittivity is $\varepsilon_0$, since $P$ is explicit. With metal at both outer faces, the potential at height $z$ is $\phi_0\cos qx$ times

$$
\frac{\sinh kz}{\sinh kt}\ \text{(film)},\qquad
\frac{\sinh q(t+t_d-z)}{\sinh qt_d}\ \text{(dielectric)},
$$

where $\varepsilon_0k^2=\varepsilon_xq^2$. Gauss's law at the interface gives

$$
p=q\phi_0\left[\sqrt{\varepsilon_x\varepsilon_0}\coth kt+\varepsilon_d\coth qt_d\right].
$$

The electrostatic energy per area is half the average of charge times potential, $p\phi_0/4$. Dividing by $t$ and adding the material part, we write the total change as $\Lambda p^2/4$, with

$$
\Lambda(q)=f_{PP}+\kappa q^2-\frac{f_{PA}^2}{f_{AA}+\kappa q^2}
+\frac{1}{tq\left[\sqrt{\varepsilon_x\varepsilon_0}\coth kt+\varepsilon_d\coth qt_d\right]} .
$$

As $q\to0$ the last term tends to $1/(\varepsilon_0+\varepsilon_dt/t_d)=0.476$. Then $\Lambda=-0.192+0.476=0.284$ MV cm/µC, and the uniform mode is stable, as in part (e). At shorter wavelengths the stray field closes near the interface and the electrostatic penalty falls.

Take the rough values $\kappa=0.05$ MV cm nm²/µC and $\varepsilon_x=34\varepsilon_0$. The lowest value at $P=10$ µC/cm² occurs at a wavelength of 14.1 nm, where $q=0.446$ nm⁻¹:

$$
\Lambda=0.253-0.402+0.082=-0.067\ \text{MV cm/µC}.
$$

The first number is $f_{PP}+\kappa q^2$, the second is the effect of relaxing $A$, and the third is electrostatic. A single mode that lowers the energy suffices to prove instability. With these values a wide 10 nm film therefore leaves the uniform state at this $P$, and the ratio 1.65 is not a prediction for its equilibrium capacitance. The lowest $\Lambda$ depends on the rough values of $\kappa$ and $\varepsilon_x$: if $\kappa$ is four times larger and $\varepsilon_x$ is unchanged, modulations uniform through the thickness no longer lower the energy at this $P$. That does not make the state stable, because modulations that also vary through the thickness still can.

If both layers are thinned at fixed $t_d/t=1.1$, this instability at $P=10$ µC/cm² ends at a film thickness of about 5.2 nm. This is not a limit of stability: modulations that also vary through the thickness can lower the energy in still thinner films, and other values of $P$ were not examined.

## (g) How does the example compare with a real antiferroelectric film, and what else limits it?

**Solution.** Thin ZrO₂ films can show double hysteresis loops, with switching fields of order 1 MV/cm, polarizations of order 10 µC/cm² and relative permittivities of a few tens. The example lies in that rough regime, but its coefficients are not fitted to a sample. The loops in ZrO₂ are usually attributed to a field-induced change from a nonpolar tetragonal to a polar orthorhombic phase, which the present two order parameters describe only schematically. Real films are commonly polycrystalline and need not switch uniformly. For the parameters used here, giving up lateral uniformity moves the relevant curvature from $+0.284$ to $-0.067$ MV cm/µC, which changes the conclusion about stability.

The dielectric is also heavily loaded. Its field is 3.69 MV/cm at $P_s$, 4.58 MV/cm at the example state and 5.44 MV/cm at $P_c$. With a rough breakdown field of 5 MV/cm, the upper end of the window is out of reach in this stack. If breakdown came at 4 MV/cm, the limit would be met at $P=8.7$ µC/cm², and the example state would be out of reach too.

Tunnelling sets a time limit. Let $w$ be the depth of an electron's normal energy below the Fermi level of the electrode, $\varphi$ the barrier height, $m^*$ the mass in the barrier and $F$ the dielectric field. Integrating twice the decay constant across the triangular barrier gives the transmission

$$
T(w)=\exp\left[-\frac{4\sqrt{2m^*}\,(\varphi+w)^{3/2}}{3\hbar eF}\right].
$$

The transverse states available per area number $m_ew/(\pi\hbar^2)$, spin included, and each carries a flux $dw/(2\pi\hbar)$. For a cold free-electron electrode that touches the dielectric and is biased negatively,

$$
J=\frac{em_e}{2\pi^2\hbar^3}\int_0^\infty w\,T(w)\,dw .
$$

The rough values $\varphi=2$ eV and $m^*=0.2m_e$ give about 0.5 A/cm² at 4.58 MV/cm. If the current stayed at this value, a tenth of $D$, about 1 µC/cm², would leak in roughly 2 µs. The triangular barrier leaves out the image force, which would raise the current, and an electrode at 300 K instead of a cold one raises it by about a quarter. This estimate lets $T$ depend on the normal energy alone. If transverse momentum is conserved and the barrier mass is isotropic, transverse motion raises the effective barrier further. The current then falls by a factor of about $m_e/m^*=5$, and the time grows to about 10 µs. A measurement must be faster than the leakage and still slow enough for $A$ to follow. Since the barrier enters an exponent, the time is very uncertain: in the first estimate, barrier heights of 1.5 and 2.5 eV instead of 2 eV give about 2 ns and 4.5 ms.

Thermal switching can be sized at 1.546 MV/cm, where the polar and antipolar minima of $f-EP$ are equal. The saddle lies $0.923\times10^6$ J/m³ above them. For a 10 nm cube that switches as one unit this is 5.76 eV, or 223 $k_BT$ at 300 K, so uniform thermal switching of such a cube is strongly suppressed at this field. The barrier out of the antipolar state vanishes as the field rises to $E_F$, and that out of the polar state vanishes as it falls to $E_B$. At 1.546 MV/cm the barrier equals $k_BT$ for a cube of edge 1.6 nm, a scale on which mean-field theory is doubtful. Nucleation of a small region follows another path and needs the wall energy, which this estimate omits.

The main values are listed in the numerical output below.

## Table of computed values

```
a: 0.03 MV cm/uC
b: 0.0004 MV cm^5/uC^3
alpha: -0.2 MV cm/uC
beta: 0.0009 MV cm^5/uC^3
g: 0.0014 MV cm^5/uC^3
vacuum permittivity: 0.08854 uC/(MV cm)
reduced linear coefficient: 0.3411 MV cm/uC
reduced cubic coefficient: -0.001778 MV cm^5/uC^3
window start Ps: 7.997 uC/cm2
window end Pc: 11.95 uC/cm2
slope just below Pc: -0.4208 MV cm/uC
slope just above Pc: 0.2014 MV cm/uC
slope jump at Pc: 0.6222 MV cm/uC
1/eps0: 11.29 MV cm/uC
largest error of reduced field and slope: 2e-06
random models with / without window: 360 / 326
models with window and a > 0: 166
antipolar ground state yes / no: 642 / 77
upward field, formula / sweep: 1.819 / 1.820 MV/cm
downward field, formula / sweep: 1.042 / 1.030 MV/cm
zero-field relative permittivity: 34.11
example P: 10 uC/cm2
example A: 8.165 uC/cm2
example film field: 1.633 MV/cm
example slope, A relaxed: -0.1922 MV cm/uC
example slope, A frozen: 0.2433 MV cm/uC
slope removed by relaxation of A: 0.4356 MV cm/uC
example differential relative permittivity: -57.76
film thickness: 10 nm
dielectric thickness: 11 nm
dielectric relative permittivity: 25
least dielectric thickness, example state: 4.329 nm
least dielectric thickness, whole window: 9.675 nm
example charge D: 10.14 uC/cm2
stack voltage: 6.675 V
stack capacitance: 3.318 uF/cm2
dielectric capacitance alone: 2.012 uF/cm2
capacitance gain: 1.649
dielectric field at Ps: 3.69 MV/cm
dielectric field in example: 4.58 MV/cm
dielectric field at Pc: 5.44 MV/cm
rough breakdown field: 5 MV/cm
rough tunnel barrier and mass: 2.0 eV, 0.2 m_e
tunnelling current density: 0.5 A/cm2
time to leak a tenth of D: 2 us
equal-energy field: 1.546 MV/cm
uniform barrier density: 0.923 1e6 J/m3
barrier of a cube of film thickness: 5.76 eV
same barrier over kT at 300 K: 223
cube edge with barrier kT: 1.6 nm
rough gradient coefficient: 0.05 MV cm nm2/uC
lowest lateral curvature: -0.067 MV cm/uC
wavelength of that modulation: 14.1 nm
film thickness where this instability ends: 5.2 nm
```
